# A Conservative Two-Layer Exchange Integrator for Surface Segregation in Epitaxy

When an indium gallium arsenide quantum well is grown on gallium arsenide, the indium does not all stay in the layer where it lands. While a new layer covers it, an indium atom can change places with a gallium atom above. The first layers of the well are then poor in indium, and indium leaks into the cap. A calculation of this profile makes thousands of small transfers between layers. If each transfer loses or creates a little indium, the error in the profile can be mistaken for segregation. The integrator below excludes that error by its construction, and its remaining errors can be bounded or measured.

## The model

Let A be the segregating species (indium) and B the host (gallium). Only the group-III sublattice is counted, in monolayers (ML). The growing layer holds \(s_A\) and \(s_B\), with \(s_A+s_B=\theta\le 1\). The layer below holds \(b_A\) and \(b_B\), with \(b_A+b_B=C\). In correct use \(C=1\), but keeping \(C\) general will show what happens when a layer is buried too soon.

Three assumptions define the model. Atoms exchange only between these two layers. The exchange is mean field, so the number of available pairs is a product of populations. The rates do not depend on composition. If \(k_1\) is the rate at which an A atom below swaps with a B atom above, and \(k_2\) is the rate of the reverse swap, the net upward rate of A is

\[
g=k_1b_As_B-k_2s_Ab_B,\qquad k_i=\nu e^{-E_i/k_BT},\qquad k_1,k_2>0 .
\]

With growth rate \(v\) in ML/s and beam fraction \(x\) of A, the equations are

\[
\dot s_A=vx+g,\quad \dot s_B=v(1-x)-g,\quad \dot b_A=-g,\quad \dot b_B=g .
\]

## One number for four populations

Over a time \(\tau\), let \(\xi\) be the net number of A atoms moved up. The exchange update is

\[
(s_A,s_B,b_A,b_B)\to(s_A+\xi,\;s_B-\xi,\;b_A-\xi,\;b_B+\xi).
\]

Four sums are unchanged: \(s_A+b_A\) and \(s_B+b_B\), which count the species, and \(s_A+s_B\) and \(b_A+b_B\), which count the occupied sites. This holds for any \(\xi\), even a badly wrong one. Species conservation therefore follows from the pairing and says nothing about accuracy. Nor does it keep the populations non-negative; that depends on how \(\xi\) is found.

## The exact swap flow

Hold \(\theta\) fixed and insert the updated populations into the rate:

\[
\begin{aligned}
\dot\xi&=k_1(b_A-\xi)(s_B-\xi)-k_2(s_A+\xi)(b_B+\xi)\\
&=g-p\,\xi+a\,\xi^2,
\end{aligned}
\]

\[
p=k_1(b_A+s_B)+k_2(s_A+b_B)\ge0,\qquad a=k_1-k_2 .
\]

Here \(g\) and \(p\) take their values at the start of the step, where \(\xi=0\). The solution is

\[
\xi(\tau)=\frac{2g\,S}{D+p\,S},\qquad S=\tanh\frac{D\tau}{2},\qquad D^2=p^2-4ag .
\]

To verify it, use \(\dot S=\tfrac12D(1-S^2)\). The quotient rule gives

\[
\dot\xi=\frac{2gD\dot S}{(D+pS)^2}=\frac{gD^2(1-S^2)}{(D+pS)^2}.
\]

Over the same denominator, the right-hand side \(g-p\xi+a\xi^2\) has the numerator

\[
\begin{aligned}
&g(D+pS)^2-2pgS(D+pS)+4ag^2S^2\\
&\quad=g\left[D^2-(p^2-4ag)S^2\right]=gD^2(1-S^2),
\end{aligned}
\]

so the two sides agree. The formula needs no special case at \(k_1=k_2\).

It remains to show that \(D\) is real. Write \(m=s_A+b_A\), \(M_B=s_B+b_B\), and regard the rate as a function of \(y=s_A\):

\[
f(y)=k_1(m-y)(\theta-y)-k_2y(C-m+y)=ay^2-\beta y+k_1m\theta,
\]

with \(\beta=k_1(m+\theta)+k_2(C-m)\). Since \(p=-f'(y)=\beta-2ay\) and \(g=f(y)\), the terms in \(y\) cancel in \(p^2-4ag\), which leaves \(D^2=\beta^2-4ak_1m\theta\). Expanding,

\[
\begin{aligned}
D^2={}&k_1^2\left[(m+\theta)^2-4m\theta\right]+k_2^2(C-m)^2\\
&+2k_1k_2\left[(m+\theta)(C-m)+2m\theta\right].
\end{aligned}
\]

The first bracket is \((m-\theta)^2\). The last is \(m(C+\theta-m)+\theta C=mM_B+\theta C\), because \(C+\theta=m+M_B\). Hence

\[
D^2=k_1^2(m-\theta)^2+2k_1k_2(mM_B+\theta C)+k_2^2(C-m)^2 .
\]

No term is negative. If \(D\) vanished, then \(m=\theta\), \(C=m\) and \(\theta C=0\) would all hold, which would require \(C=0\). For an occupied lower layer \(D>0\), and since \(p\ge0\) the denominator of \(\xi\) is positive. This form is also the one to compute with, since it avoids the subtraction \(p^2-4ag\).

**Bounds.** The populations are non-negative when

\[
-\min(s_A,b_B)\le\xi\le\min(b_A,s_B).
\]

At the upper end \(b_A\) or \(s_B\) has run out, so the rate there is \(-k_2s_Ab_B\le0\). At the lower end \(s_A\) or \(b_B\) has run out, and the rate is \(k_1b_As_B\ge0\). The flow thus points inward at each end or vanishes there. If it vanishes, the end is a stationary point, which a solution starting elsewhere cannot cross. The exact flow keeps all populations non-negative for every \(\tau\ge0\).

**Limits.** For small \(\tau\), \(S\simeq D\tau/2\) and \(\xi\simeq g\tau\), the elementary rate law. For large \(\tau\), \(S\to1\), so \(\dot\xi\to0\) and the forward and reverse rates balance:

\[
\frac{s_Ab_B}{s_Bb_A}=\frac{k_1}{k_2}=e^{(E_2-E_1)/k_BT}.
\]

## The complete algorithm

Divide the growth of each layer into \(N\) equal steps of duration \(h=1/(vN)\). For each step:

1. Deposit \(x/(2N)\) of A and \((1-x)/(2N)\) of B.
2. Compute \(\xi(h)\) from the current populations and apply it to all four.
3. Deposit the second half, equal to the first.

After \(N\) steps \(\theta=1\). Store the lower layer as buried, let the growing layer become the new lower layer, and open an empty one.

This shift only renames populations, so it conserves both species at whatever coverage it is made. What a complete layer secures is the site count: each buried layer holds one monolayer, and \(C=1\) remains true. If the flux varies and a step would overrun the boundary, the step must be shortened to end there. The swap formula holds for any duration, so this costs nothing.

## Splitting error

Write the equations as \(\dot z=d+e(z)\), where \(z\) is the set of populations, \(d\) the constant deposition and \(e\) the exchange. With \(e\) and its derivative matrix \(e'\) taken at the start of the step, the exact solution is

\[
z(h)=z+h(d+e)+\tfrac12h^2e'(d+e)+O(h^3).
\]

The algorithm applies the exchange flow to \(z_*=z+hd/2\), for which \(e(z_*)=e+\tfrac12he'd+O(h^2)\). It yields

\[
\begin{aligned}
&z_*+h\,e(z_*)+\tfrac12h^2e'e+\tfrac12hd+O(h^3)\\
&\quad=z+h(d+e)+\tfrac12h^2e'd+\tfrac12h^2e'e+O(h^3).
\end{aligned}
\]

The two agree through \(h^2\), so one step has an error of order \(h^3\). The number of steps grows as \(1/h\), and if earlier errors are not amplified the final error is of order \(h^2\).

To see that they are not, take two states with the same \(\theta\) and \(C\), and let \(\delta s\), \(\delta b\) be their differences in \(s_A\) and \(b_A\). The rate is quadratic in these populations, so the difference of the two rates is given by the derivatives at the midpoint, marked by bars:

\[
\delta g=-\alpha\,\delta s+\gamma\,\delta b,\quad
\alpha=k_1\bar b_A+k_2\bar b_B\ge0,\quad
\gamma=k_1\bar s_B+k_2\bar s_A\ge0 .
\]

During exchange \(\dot{\delta s}=\delta g\) and \(\dot{\delta b}=-\delta g\). If the differences have the same sign, \(|\delta s|+|\delta b|\) is constant, because \(\delta s+\delta b\) is. If \(\delta s>0>\delta b\), its derivative is \(2\delta g=-2\alpha\delta s+2\gamma\delta b\le0\); the opposite case follows by exchanging the two states. Deposition adds the same amounts to both states, and a shift only renames. The summed difference of two A profiles, buried layers included, therefore never grows.

## Rounding error and an integer ledger

In floating-point arithmetic the paired update conserves atoms to rounding. Counting in integers makes conservation bit-exact. Count populations in units \(u=2^{-40}\,\mathrm{ML}=9.095\times10^{-13}\,\mathrm{ML}\), compute \(\xi\) in floating point, and round \(\xi/u\) to the nearest integer before applying it. The bounds on \(\xi\) are then integers in this unit, and a number between two integers still lies between them after rounding. The tiny floating-point error in \(\xi\), far below half a unit, does not alter this. Choose \(N\) as a power of two, so that a half-step deposits a whole number of counts. For deposition, round the A part and give B the remainder of the half-step.

The price is a small error in the profile. Rounding the swap displaces \(s_A\) and \(b_A\) by at most \(u/2\) each, together \(u\). The two half-depositions add at most \(u/2\) each, again \(u\). Since differences do not grow, \(n\) steps change the A profile by at most \(2nu\), summed over layers.

## The dilute tail

In a cap grown without A, let A be so dilute that \(s_B\simeq\theta\) and \(b_B\simeq1\). The amount \(m=s_A+b_A\) is constant while one layer grows. Put \(s_A=rm\) and \(\kappa_i=k_i/v\), and use \(\theta=vt\) as the clock:

\[
\frac{dr}{d\theta}=\kappa_1\theta(1-r)-\kappa_2r,\qquad r(0)=0 .
\]

Multiplying by \(\exp(\kappa_1\theta^2/2+\kappa_2\theta)\) makes the terms in \(r\) a total derivative. Integration to \(\theta=1\) gives the carried fraction

\[
R=\int_0^1\kappa_1\theta\,
e^{-\kappa_1(1-\theta^2)/2-\kappa_2(1-\theta)}\,d\theta .
\]

A fraction \(1-R\) is buried and \(Rm\) enters the next layer, so successive buried layers have the ratio \(R\). With layer spacing \(d_0\), the decay length is \(-d_0/\ln R\). If both \(\kappa_i\) are small, \(R\simeq\kappa_1/2\). If exchange is fast, \(r\) follows its balance value and \(R\to\kappa_1/(\kappa_1+\kappa_2)\). Slow growth thus carries A forward up to a limit set by equilibrium.

Near the well A is not dilute. For \(C=1\) the full rate is

\[
g=k_1b_A\theta-k_2s_A-(k_1-k_2)s_Ab_A .
\]

The last term is absent from the dilute law. For \(k_1>k_2\) it reduces the upward transfer, so the carried fraction starts below \(R\) and the profile falls more steeply at first.

## Worked example

Take 20 ML of In\(_{0.2}\)Ga\(_{0.8}\)As on GaAs, capped by 30 ML of GaAs, grown at 1 ML/s and 723.15 K. A GaAs monolayer is 0.2825 nm, so the well is nominally 5.65 nm thick, if the slightly larger spacing of the strained layers is neglected. The barriers are \(E_1=1.8\) eV and \(E_2=2.0\) eV, with \(\nu=10^{13}\ \mathrm{s^{-1}}\); all are rough values. With \(k_BT=0.062316\) eV,

\[
k_1=10^{13}e^{-1.8/0.062316}=2.854\ \mathrm{s^{-1}},\qquad k_2=0.1152\ \mathrm{s^{-1}}.
\]

Their ratio is 24.8. With \(N=64\), the integer ledger gives the following indium fractions, where layer 0 is the top substrate layer.

| Layer | In fraction | Layer | In fraction |
|---:|---:|---:|---:|
| 0 | 0.0066 | 20 | 0.1574 |
| 1 | 0.0802 | 21 | 0.0918 |
| 2 | 0.1344 | 22 | 0.0584 |
| 5 | 0.1923 | 25 | 0.0190 |
| 10 | 0.1998 | 30 | 0.0038 |

The first well layer keeps only 40% of its nominal indium. Most of what the first few layers lack builds up as an excess at the surface. When layer 20 is complete the surface holds 0.443 ML: the 0.2 ML supplied for that layer and an excess of 0.243 ML. The atoms that make up the excess are replaced as growth proceeds, but its amount is handed on from layer to layer. The surface indium is then shared between layer 20, which keeps 0.157 ML, and the cap, which receives 0.285 ML, or 7% of the 4 ML deposited. A little indium also enters the substrate, because reverse swaps push it down.

Numerical quadrature gives \(R=0.7391\), hence a decay length of \(-0.2825/\ln0.7391=0.934\) nm. The ratio of layers 48 and 47 in the full growth calculation is 0.73905, against \(R=0.73908\) to the same digits. Between layers 21 and 22 the ratio is \(0.0584/0.0918=0.64\), the steeper initial fall expected from the extra term.

To measure the splitting error, the four rate equations were also integrated layer by layer with a high-order adaptive Runge–Kutta method at a relative tolerance of \(10^{-11}\). The largest difference in indium fraction over all layers is:

| Steps per layer | Largest error |
|---:|---:|
| 8 | \(1.67\times10^{-4}\) |
| 16 | \(4.17\times10^{-5}\) |
| 32 | \(1.04\times10^{-5}\) |
| 64 | \(2.60\times10^{-6}\) |

Each halving of the step divides the error by 4.00, as second order requires.

The ledger ends with a defect of zero counts for indium and for gallium. The same calculation in floating point misses the deposited indium by \(1.1\times10^{-13}\) ML. The two profiles differ by \(9.5\times10^{-10}\) ML, summed over layers, against a bound of \(2\times3200\,u=5.8\times10^{-9}\) ML. Most of this difference comes from the beam. A half-step deposits \(2^{33}\) counts, of which 20% is 1717986918.4, and rounding drops 0.4 count. Over the 2560 half-steps of the well this makes 1024 counts, or \(9.3\times10^{-10}\) ML.

## Three ways to fail

**Unpaired swaps.** Suppose an Euler step first updates the surface with \(hg\), and then updates the lower layer with a rate \(g'\) recomputed from the new surface. At fixed \(\theta\) and \(b_A\) the rate is linear in \(s_A\), with slope \(-(k_1b_A+k_2b_B)\). The total of A therefore changes in one step by

\[
h(g-g')=h^2(k_1b_A+k_2b_B)\,g .
\]

This is positive whenever the net transfer is upward. In the example, with 64 steps per layer and each step's deposition made before its exchange, the scheme creates 0.079 ML of indium, 2% of the amount deposited. That is more than a quarter of the indium carried into the cap.

**Pairing without the exact flow.** A paired Euler step, \(\xi=g\tau\), conserves atoms but can overdraw a population. Take \(s_A=0\), \(s_B=1\), \(b_A=0.3\), \(b_B=0.7\) and \(k_1\tau=2\). Then \(\xi=2\times0.3=0.6\) and \(b_A=-0.3\), whereas the exact flow with the example's rates leaves \(b_A=0.062\). Since no population exceeds 1, an Euler step is safe if \(k_1\tau\le1\) and \(k_2\tau\le1\). The example has \(k_1h=0.045\), so positivity would not be at risk there; higher temperature or slower growth brings the danger closer.

**Shifting too early.** If layers are shifted at \(\theta=0.75\), the ledger still shows zero defect in both species, but each layer buried after the substrate has 25% empty sites. Rescaling the layers to full occupation then raises the indium total from 4.00 to 5.33 ML. The factor is close to \(1/0.75\). The species error enters with the rescaling, while the site error was made at the shift.

## What real growth changes

The example lies in the range of molecular-beam epitaxy of InGaAs on GaAs, where indium segregation is well established and its decay length is roughly a nanometre to a few. The computed 0.93 nm is of that size, but in this model the value is very sensitive to temperature and barriers. With the same barriers the dilute decay length is 0.36 nm at 20 K below the example's temperature and 4.7 nm at 30 K above it; at fixed temperature, changing \(E_1\) by \(\pm0.05\) eV gives 0.36 or 4.6 nm. Agreement at one temperature therefore does not validate the barriers. Each estimate below changes one assumption and keeps the other settings of the example.

| Change | Surface In at end of well (ML) |
|---|---:|
| None | 0.44 |
| 10 K hotter | 0.53 |
| Step-flow growth | 0.67 |
| Misfit strain, if absent in the growing layer | 0.72 |

In step flow an advancing step covers each site at once, and the site then exchanges for a full layer time at \(\theta=1\). The dilute law becomes \(\dot r=k_1(1-r)-k_2r\), and

\[
R_{\rm step}=\frac{k_1}{k_1+k_2}\left[1-e^{-(k_1+k_2)/v}\right]=0.91 .
\]

For strain, a coherent film stores an energy \(Mf^2x^2\Omega\) per group-III site, where \(M=C_{11}+C_{12}-2C_{12}^2/C_{11}\). Its derivative with respect to \(x\), \(2Mf^2x\Omega\), is the cost of one more indium atom. Rough inputs are \(C_{11}=119\) GPa, \(C_{12}=53\) GPa, a misfit \(f=0.072\) between InAs and GaAs, and a site volume \(\Omega=(0.565\ \mathrm{nm})^3/4\). At \(x=0.2\) they give 0.073 eV. The table entry assumes that indium in the growing layer is free of this cost, so that an atom moving up releases all of it. It also lowers \(E_1\) by the full amount and leaves \(E_2\) alone. This choice matters. Raising \(E_2\) by the same energy would give the same balance ratio but a much smaller change in the profile, because reverse swaps are already rare: even with \(k_2=0\), the dilute carried fraction would rise only from 0.74 to \(1-e^{-\kappa_1/2}=0.76\). The entry is thus a rough estimate for one choice of barriers, not a bound, and the local composition also departs from 0.2: each lower layer starts as the former indium-rich surface, and if the lowering of \(E_1\) follows the local fraction \(b_A\) the entry becomes 0.79 ML. The assumption of an unstrained growing layer also fixes the sign. If the growing layer, with indium fraction \(x_s\), were strained like the layer below, with fraction \(x_b\), a swap would cost \(2Mf^2\Omega(x_s-x_b)\), and strain would oppose an indium-rich surface.

Desorption matters far less: with a rough barrier of 2.5 eV and the same \(\nu\), less than \(5\times10^{-4}\) ML of indium would leave. Exchange below the second layer, with a rough barrier of 3.0 eV, amounts to \(6\times10^{-7}\) jumps per site during growth. Strain relaxation by dislocations is outside the model.

In these estimates step flow raises the surface indium by about 50%, and strain by about 64% (78% with the local composition) if its whole effect is to lower \(E_1\), while the splitting error at 64 steps per layer changes it by only about \(10^{-5}\) ML. For these settings the physical assumptions, not the integrator, limit the prediction.
